**Magnetic anisotropy of a two-site 3d–5d cell**

The program tests a second-order formula for K, the energy with the moment along x minus the energy with it along z. In it, the 3d spin–orbit energy ξ_A is supplemented by ξ_B t²/(z−b)², where ξ_B is the 5d spin–orbit energy, t the hybridisation, b the 5d level and z = μ + iω a complex energy with μ in the gap. The exchange splitting Δ acts on the 3d site alone. Assertions compare the formula with exact diagonalisation at weak coupling, and check the sin²θ law, the loss of second-order anisotropy in a cubic field, the Δ² growth, and the t² and t⁴ onsets of the mixed and pure 5d parts. The spin–orbit energies come from exchange-only LDA atoms, whose radial solver is checked against a hydrogenic result. With chosen round model parameters, exact diagonalisation gives K = 14.1 meV for the FePt-like cell and 5.6 meV for the CoPt-like cell. Without the 5d spin–orbit coupling these fall to 4.3 and 1.6 meV, and the program asserts that the full value is more than twice the reduced one. The mixed 3d–5d term is the largest second-order part in both cells.

## Numerical check

```python
# Result under test: magnetic anisotropy of a two-site cell (3d site A, 5d site B).
# K = E(moment along x) - E(moment along z), second order in spin-orbit coupling:
#   K = (Delta^2/8) Int dw/(2 pi) Sum_ij (|Lx_ij|^2 - |Lz_ij|^2)
#       * [xi_A (z-b)^2 + xi_B t^2]^2 / (Dp_i Dm_i Dp_j Dm_j),   z = mu + i w,
#   Dp_i, Dm_i = (z - c_i +- Delta/2)(z - b) - t^2.
# Delta: exchange splitting on A; c_i: d levels of A; b: d level of B;
# t: hybridisation; xi_A, xi_B: spin-orbit energies; mu: energy inside the gap.
# Model energies are in eV, L is in units of hbar; atoms use atomic units.
import numpy as np
from scipy.linalg import eigh_tridiagonal
from scipy.constants import physical_constants, fine_structure, e as charge

HARTREE_EV = physical_constants["Hartree energy in eV"][0]

# ---------- spin-orbit energies from self-consistent atoms ----------
x_grid = np.linspace(np.log(2e-4), np.log(40.0), 1000)
step = x_grid[1] - x_grid[0]
radius = np.exp(x_grid)


def radial_states(potential, l, count):
    """Lowest states; squared components are radial probabilities."""
    diagonal = (1 / step**2 + 0.5 * (l + 0.5)**2) / radius**2 + potential
    # regular solution r^(l+1) continued inside the first grid point
    diagonal[0] -= 0.5 * np.exp(-(l + 0.5) * step) / (step * radius[0])**2
    off = -0.5 / (step**2 * radius[:-1] * radius[1:])
    return eigh_tridiagonal(diagonal, off, select="i",
                            select_range=(0, count - 1))


def spin_orbit_energy(potential, probability):
    slope = np.gradient(potential, step) / radius
    return 0.5 * fine_structure**2 * np.sum(probability * slope / radius)


def atom_xi(nuclear_charge, shells, iterations=100, mixing=0.25):
    """Spin-orbit energy (eV) of the outermost d shell, exchange-only LDA."""
    assert sum(sum(s) for s in shells) == nuclear_charge
    scaled = radius * nuclear_charge**(1 / 3) / 0.8853
    potential = -nuclear_charge / radius / (1 + 0.536 * scaled)**2
    history = []
    for _ in range(iterations):
        electrons = np.zeros_like(radius)
        for l, occupations in enumerate(shells):
            _, vectors = radial_states(potential, l, len(occupations))
            electrons += vectors**2 @ np.array(occupations, float)
            if l == 2:
                d_probability = vectors[:, -1]**2
        history.append(spin_orbit_energy(potential, d_probability))
        inside = np.cumsum(electrons) - electrons / 2
        shell_term = electrons / radius
        outside = np.cumsum(shell_term[::-1])[::-1] - shell_term / 2
        density = electrons / (4 * np.pi * radius**3 * step)
        new = (-nuclear_charge / radius + inside / radius + outside
               - (3 * density / np.pi)**(1 / 3))
        potential = (1 - mixing) * potential + mixing * new
    assert abs(history[-1] / history[-6] - 1) < 2e-3
    return history[-1] * HARTREE_EV


# solver against the closed hydrogenic result for a 3d state
Z_test = 26
coulomb = -Z_test / radius
test_energy, test_vector = radial_states(coulomb, 2, 1)
xi_numeric = spin_orbit_energy(coulomb, test_vector[:, 0]**2)
xi_closed = 0.5 * fine_structure**2 * Z_test**4 / (27 * 2 * 2.5 * 3)
assert abs(test_energy[0] / (-Z_test**2 / 18) - 1) < 5e-3
assert abs(xi_numeric / xi_closed - 1) < 5e-3

xi_fe = atom_xi(26, [[2, 2, 2, 2], [6, 6], [6]])
xi_co = atom_xi(27, [[2, 2, 2, 2], [6, 6], [7]])
xi_pt = atom_xi(78, [[2, 2, 2, 2, 2, 1], [6] * 4, [10, 10, 9], [14]])
assert xi_pt > 5 * xi_fe and xi_pt > 5 * xi_co

# ---------- angular momentum in real d orbitals ----------
# order: xy, yz, z2, xz, x2-y2 ; complex functions m = -2 ... 2
m_values = np.arange(-2, 3)
raising = np.zeros((5, 5), complex)
for k in range(4):
    raising[k + 1, k] = np.sqrt(6 - m_values[k] * (m_values[k] + 1))
L_complex = [(raising + raising.conj().T) / 2,
             (raising - raising.conj().T) / 2j,
             np.diag(m_values).astype(complex)]
s = 1 / np.sqrt(2)
real_orbitals = np.array([[1j * s, 0, 0, 0, -1j * s],
                          [0, 1j * s, 0, 1j * s, 0],
                          [0, 0, 1, 0, 0],
                          [0, s, 0, -s, 0],
                          [s, 0, 0, 0, s]])
L = [real_orbitals.conj() @ M @ real_orbitals.T for M in L_complex]
assert max(np.abs(M.real).max() for M in L) < 1e-12

sigma = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
site_A, site_B = np.diag([1.0, 0.0]), np.diag([0.0, 1.0])
X_AXIS, Z_AXIS = np.array([1.0, 0, 0]), np.array([0, 0, 1.0])


def hamiltonian(direction, p):
    orbital = (np.kron(site_A, np.diag(p["c"]))
               + p["b"] * np.kron(site_B, np.eye(5))
               + p["t"] * np.kron(sigma[0], np.eye(5)))
    spin_n = sum(n * m for n, m in zip(direction, sigma))
    H = np.kron(orbital, np.eye(2))
    H = H - p["Delta"] / 2 * np.kron(np.kron(site_A, np.eye(5)), spin_n)
    xi_site = np.diag([p["xi_A"], p["xi_B"]])
    for a in range(3):
        H = H + 0.5 * np.kron(np.kron(xi_site, L[a]), sigma[a])
    return H


def energy(direction, p):
    return np.linalg.eigvalsh(hamiltonian(direction, p))[:p["N"]].sum()


def K_exact(p):
    return energy(X_AXIS, p) - energy(Z_AXIS, p)


def changed(p, **new):
    return {**p, **new}


def gap_edges(p):
    levels = np.linalg.eigvalsh(
        hamiltonian(Z_AXIS, changed(p, xi_A=0.0, xi_B=0.0)))
    return levels[p["N"] - 1], levels[p["N"]]


def K_formula_parts(p):
    """3d-3d, 3d-5d and 5d-5d parts of the derived integral."""
    nodes, weights = np.polynomial.legendre.leggauss(400)
    angle = nodes * np.pi / 2
    weights = weights * np.pi / 2 / np.cos(angle)**2
    z = np.mean(gap_edges(p)) + 1j * np.tan(angle)
    zb = z - p["b"]
    za = z[:, None] - np.array(p["c"])[None, :]
    D_plus = (za + p["Delta"] / 2) * zb[:, None] - p["t"]**2
    D_minus = (za - p["Delta"] / 2) * zb[:, None] - p["t"]**2
    core = 1 / (D_plus * D_minus)
    difference = np.abs(L[0])**2 - np.abs(L[2])**2
    common = (p["Delta"]**2 / 8 * weights / (2 * np.pi)
              * np.einsum("wi,ij,wj->w", core, difference, core))
    from_A, from_B = p["xi_A"] * zb**2, p["xi_B"] * p["t"]**2
    return np.array([np.sum(common * from_A**2).real,
                     np.sum(common * 2 * from_A * from_B).real,
                     np.sum(common * from_B**2).real])


def site_moments(p):
    H = hamiltonian(Z_AXIS, changed(p, xi_A=0.0, xi_B=0.0))
    occupied = np.linalg.eigh(H)[1][:, :p["N"]]
    result = []
    for site in (site_A, site_B):
        operator = np.kron(np.kron(site, np.eye(5)), sigma[2])
        result.append(np.trace(occupied.conj().T @ operator @ occupied).real)
    return result


crystal_field = [-1.0, 0.8, -0.6, 0.8, 0.0]
fept = dict(c=crystal_field, b=-2.0, t=1.0, Delta=3.0, N=16,
            xi_A=xi_fe, xi_B=xi_pt)
copt = changed(fept, Delta=2.0, N=17, xi_A=xi_co)

# ---------- tests against exact diagonalisation ----------
scale = 0.01  # weak coupling isolates the second-order energy
for p in (fept, copt):
    lower, upper = gap_edges(p)
    assert upper - lower > 0.2
    weak = changed(p, xi_A=scale * p["xi_A"], xi_B=scale * p["xi_B"])
    K_weak = K_exact(weak)
    assert abs(K_weak / scale**2 / K_formula_parts(p).sum() - 1) < 0.01
    tilt, azimuth = 0.6, 0.9
    direction = np.array([np.sin(tilt) * np.cos(azimuth),
                          np.sin(tilt) * np.sin(azimuth), np.cos(tilt)])
    rise = energy(direction, weak) - energy(Z_AXIS, weak)
    assert abs(rise / (K_weak * np.sin(tilt)**2) - 1) < 0.01
    # removing the 5d spin-orbit coupling must cost more than half of K
    assert K_exact(p) > 2 * abs(K_exact(changed(p, xi_B=0.0)))

# cubic control: second-order anisotropy disappears, also along (111)
weak_fe = changed(fept, xi_A=scale * xi_fe, xi_B=scale * xi_pt)
cubic = changed(weak_fe, c=[-0.4, -0.4, 0.6, -0.4, 0.6], N=18)
diagonal_axis = np.ones(3) / np.sqrt(3)
cubic_rise = energy(diagonal_axis, cubic) - energy(Z_AXIS, cubic)
assert abs(cubic_rise) < 0.01 * abs(K_exact(weak_fe))

# quadratic growth with exchange splitting
ratio_Delta = (K_exact(changed(fept, Delta=0.02))
               / K_exact(changed(fept, Delta=0.01)))
assert abs(ratio_Delta / 4 - 1) < 0.02


# powers of the hybridisation, from exact energies at full coupling
def pure_5d(t):
    return K_exact(changed(fept, t=t, xi_A=0.0))


def mixed(t):
    return (K_exact(changed(fept, t=t)) - pure_5d(t)
            - K_exact(changed(fept, t=t, xi_B=0.0)))


ratio_5d = pure_5d(0.04) / pure_5d(0.02)
ratio_mixed = mixed(0.04) / mixed(0.02)
assert abs(ratio_5d / 16 - 1) < 0.05
assert abs(ratio_mixed / 4 - 1) < 0.05

# ---------- numbers for the text ----------
print(f"xi Fe 3d = {xi_fe:.4f} eV")
print(f"xi Co 3d = {xi_co:.4f} eV")
print(f"xi Pt 5d = {xi_pt:.4f} eV")
print(f"xi ratio Pt/Fe = {xi_pt / xi_fe:.2f}, Pt/Co = {xi_pt / xi_co:.2f}")
print("c (xy, yz, z2, xz, x2-y2) =", crystal_field, "eV")
print(f"b = {fept['b']:.1f} eV, t = {fept['t']:.1f} eV")
print(f"K ratio when Delta doubles (small Delta) = {ratio_Delta:.3f}")
print(f"pure 5d K ratio when t doubles (small t) = {ratio_5d:.2f}")
print(f"mixed K ratio when t doubles (small t) = {ratio_mixed:.3f}")
print(f"cubic (111)-(001) / tetragonal K, weak coupling = "
      f"{cubic_rise / K_exact(weak_fe):.1e}")
for name, p in (("FePt-like", fept), ("CoPt-like", copt)):
    lower, upper = gap_edges(p)
    mu = (lower + upper) / 2
    moment_A, moment_B = site_moments(p)
    parts = 1000 * K_formula_parts(p)
    full = K_exact(p)
    transferred = p["xi_B"] * p["t"]**2 / (mu - p["b"])**2
    print(f"--- {name}: Delta = {p['Delta']:.1f} eV, N = {p['N']}")
    print(f"highest filled, lowest empty (no spin-orbit) = {lower:.3f}, {upper:.3f} eV")
    print(f"mu = {mu:.3f} eV")
    print(f"spin moment 3d site (no spin-orbit) = {moment_A:.3f} mu_B")
    print(f"spin moment 5d site (no spin-orbit) = {moment_B:.3f} mu_B")
    print(f"transferred xi at z = mu: {transferred:.4f} eV")
    print(f"K second order, 3d-3d part = {parts[0]:.3f} meV")
    print(f"K second order, 3d-5d part = {parts[1]:.3f} meV")
    print(f"K second order, 5d-5d part = {parts[2]:.3f} meV")
    print(f"K second order, total = {parts.sum():.3f} meV")
    print(f"K exact, full coupling = {1000 * full:.3f} meV")
    print(f"K exact in joule per cell = {full * charge:.3e} J")
    print(f"K exact, xi_B = 0: {1000 * K_exact(changed(p, xi_B=0.0)):.3f} meV")
    print(f"K exact, xi_A = 0: {1000 * K_exact(changed(p, xi_A=0.0)):.3f} meV")
    print(f"K exact, t = 0: {1000 * K_exact(changed(p, t=0.0)):.3f} meV")
print("success")
```

It prints:

```
xi Fe 3d = 0.0615 eV
xi Co 3d = 0.0778 eV
xi Pt 5d = 0.5474 eV
xi ratio Pt/Fe = 8.89, Pt/Co = 7.03
c (xy, yz, z2, xz, x2-y2) = [-1.0, 0.8, -0.6, 0.8, 0.0] eV
b = -2.0 eV, t = 1.0 eV
K ratio when Delta doubles (small Delta) = 4.001
pure 5d K ratio when t doubles (small t) = 15.99
mixed K ratio when t doubles (small t) = 3.998
cubic (111)-(001) / tetragonal K, weak coupling = -2.5e-07
--- FePt-like: Delta = 3.0 eV, N = 16
highest filled, lowest empty (no spin-orbit) = 0.851, 1.211 eV
mu = 1.031 eV
spin moment 3d site (no spin-orbit) = 3.752 mu_B
spin moment 5d site (no spin-orbit) = 0.248 mu_B
transferred xi at z = mu: 0.0596 eV
K second order, 3d-3d part = 4.522 meV
K second order, 3d-5d part = 8.167 meV
K second order, 5d-5d part = 3.485 meV
K second order, total = 16.173 meV
K exact, full coupling = 14.129 meV
K exact in joule per cell = 2.264e-21 J
K exact, xi_B = 0: 4.338 meV
K exact, xi_A = 0: 3.040 meV
K exact, t = 0: 4.779 meV
--- CoPt-like: Delta = 2.0 eV, N = 17
highest filled, lowest empty (no spin-orbit) = 0.762, 1.303 eV
mu = 1.032 eV
spin moment 3d site (no spin-orbit) = 2.801 mu_B
spin moment 5d site (no spin-orbit) = 0.199 mu_B
transferred xi at z = mu: 0.0595 eV
K second order, 3d-3d part = 1.709 meV
K second order, 3d-5d part = 3.735 meV
K second order, 5d-5d part = 1.594 meV
K second order, total = 7.038 meV
K exact, full coupling = 5.551 meV
K exact in joule per cell = 8.893e-22 J
K exact, xi_B = 0: 1.560 meV
K exact, xi_A = 0: 1.369 meV
K exact, t = 0: 1.807 meV
success
```
